Charge gap without hybridization: Mott-Hubbard and charge-transfer oxides

Before calculating the insulating state of a correlated-oxide switch, one must decide which orbitals the model keeps. A model of atomic metal d orbitals alone is smaller and has fewer parameters, but it places every carrier on the metal. If the holes live on oxygen, such a model has the wrong carrier, and its repulsion parameter alone does not set the gap. The decision rests on comparing two energies: the cost U of moving an electron between two metal ions, and the cost Δ of moving one from oxygen to metal. When metal-oxygen hopping is switched off, the charge gap is the smaller of the two. This is derived below in two ways.

**The lattice and its energies**

Take metal ions with n electrons in the d shell, written d^n with 1 ≤ n ≤ 9, and oxygen ions with the full shell p⁶. The metal-oxygen hopping t_pd is zero, and so is direct hopping between metal ions. Hopping between oxygen ions is also left out until the section on oxygen bandwidth. The electron number of each ion is then conserved.

Let E_d(m) be the lowest energy of a metal ion with m d electrons, and E_p(m) that of an oxygen ion with m p electrons. Both include the electrostatic potential of the reference lattice, in which every ion is d^n or p⁶. Interactions between deviations from the reference are left out for now. The energy needed to put the m-th electron into the d shell is

a_m = E_d(m) − E_d(m−1).

For the last electron of the full oxygen shell the corresponding energy is

e_p = E_p(6) − E_p(5).

Removing that electron therefore costs −e_p. The two competing processes are

d^n + d^n → d^(n+1) + d^(n−1), costing U,
d^n + p⁶ → d^(n+1) + p⁵, costing Δ,

where the two ions are far apart. In terms of the ionic energies,

U = E_d(n+1) + E_d(n−1) − 2E_d(n)
  = [E_d(n+1) − E_d(n)] − [E_d(n) − E_d(n−1)]
  = a_{n+1} − a_n,

Δ = [E_d(n+1) − E_d(n)] + [E_p(5) − E_p(6)]
  = a_{n+1} − e_p.

With N the electron number of the reference and E₀ the ground-state energy, the charge gap is

E_g = E₀(N+1) + E₀(N−1) − 2E₀(N).

It is the cost of adding an electron in one place and removing one in another, so far apart that they do not attract. The claim is that

E_g = min(U, Δ) for U > 0 and Δ > 0,

provided that no other empty band, such as metal 4s, lies below a_{n+1}.

**First derivation: filling the addition energies**

Assume that each further electron on an ion costs at least as much as the one before it. For the metal this means a_1 ≤ a_2 ≤ … ≤ a_10, and the same ordering is assumed for oxygen. The ionic energies are then called convex in the occupation.

Since a_m is a difference of neighbouring energies, the energy of an ion with m electrons is a sum of addition energies:

E_d(m) = E_d(0) + a_1 + a_2 + … + a_m.

The lattice energy is the sum over ions. Apart from a constant, a state with N electrons thus has an energy equal to the sum of N addition energies, one per electron. No choice of N addition energies can have a smaller sum than the N lowest in the whole lattice. That choice is also allowed. An ion must receive its first electron before its second, and convexity ensures that the lowest energies of each ion are the ones that come first. Hence E₀(N) is obtained by filling the N lowest addition energies.

The reference uses a_1 to a_n on each metal ion and all six energies on each oxygen ion. The highest energies in use are a_n and e_p, and the lowest unused one is a_{n+1}. The reference is the ground state, with a finite gap, when

a_{n+1} > a_n and a_{n+1} > e_p,

which are the conditions U > 0 and Δ > 0.

One more electron takes the lowest unused energy:

E₀(N+1) − E₀(N) = a_{n+1}.

One electron fewer vacates the highest energy in use:

E₀(N) − E₀(N−1) = max(a_n, e_p).

Subtracting the second line from the first gives the gap:

E_g = a_{n+1} − max(a_n, e_p).

Subtracting the larger of two numbers leaves the smaller difference, so

E_g = min(a_{n+1} − a_n, a_{n+1} − e_p) = min(U, Δ).

The added electron enters the d shell in both classes. They differ in where the hole goes. If U < Δ, then a_n lies above e_p and the hole is on the metal: this is a Mott-Hubbard insulator. If Δ < U, the hole is on oxygen: this is a charge-transfer insulator.

The empty shell, n = 0, is a limiting case. There is no d electron to remove, the Mott-Hubbard process does not exist, and E_g = Δ whatever the repulsion.

If Δ is negative, electrons leave oxygen for the metal and the reference is no longer the ground state. Suppose that oxygen holes do not repel, that oxygen can supply one electron per metal ion and keep some, and that a_{n+2} lies above e_p. The oxygen level is then partly filled. An electron is added at e_p and removed at e_p, so the gap is zero, whereas min(U, Δ) would be negative. Enumeration for d⁸ with Δ = −1 eV gives this zero gap.

**Second derivation: the window of chemical potential**

Now let the lattice exchange electrons with a reservoir of chemical potential μ, as an oxide does with an electrode. At zero temperature the quantity to minimize is E − μN. Since the ions are independent, each can be minimized separately. We ask for which μ every ion keeps its reference occupation.

Adding k electrons to a metal ion must not lower E − μN:

E_d(n+k) − E_d(n) − kμ ≥ 0.

For k = 1 this reads μ ≤ a_{n+1}. Removing k electrons must not lower it either:

E_d(n−k) − E_d(n) + kμ ≥ 0.

For k = 1 this reads μ ≥ a_n. Removing h electrons from oxygen requires

E_p(6−h) − E_p(6) + hμ ≥ 0,

which for h = 1 reads μ ≥ e_p. Suppose that the one-electron conditions are the strictest ones, so that

E_d(n+k) − E_d(n) ≥ k a_{n+1},
E_d(n) − E_d(n−k) ≤ k a_n,
E_p(6−h) − E_p(6) ≥ −h e_p.

The reference is then stable for μ₋ ≤ μ ≤ μ₊, with

μ₋ = max(a_n, e_p), μ₊ = a_{n+1}.

It remains to show that the width of this window is the charge gap. For any μ inside it, the reference minimizes E − μN among states of every electron number. The best state with N+1 electrons cannot do better:

E₀(N+1) − μ(N+1) ≥ E₀(N) − μN,

and therefore E₀(N+1) − E₀(N) ≥ μ. This holds up to μ = μ₊, so the left side is at least a_{n+1}. A state with this energy exists, namely the reference with one ion changed to d^(n+1). The inequality is thus an equality at μ₊:

E₀(N+1) − E₀(N) = μ₊.

For N−1 electrons the same comparison reads

E₀(N−1) − μ(N−1) ≥ E₀(N) − μN,

so E₀(N) − E₀(N−1) ≤ μ for every μ in the window, and in particular for μ₋. The bound is reached by taking the electron from the higher of a_n and e_p:

E₀(N) − E₀(N−1) = μ₋.

The difference of the two results is

E_g = μ₊ − μ₋ = a_{n+1} − max(a_n, e_p) = min(U, Δ).

**What each derivation assumes**

Both derivations need independent ions, and both reach min(U, Δ) only for a stable reference. They differ in what they ask of the ionic energies. The filling argument uses convexity at every occupation. In return it gives the ground-state energy for every electron number, and so it also covers negative Δ.

The window argument asks less. It compares other occupations with the reference alone, through averages. If a_{n+3} were below a_{n+2} while both stayed above a_{n+1}, convexity would fail, but the window and the gap would be unchanged. If instead a_{n+2} were below a_{n+1}, two electrons would enter one ion at a mean cost of

(a_{n+1} + a_{n+2})/2 < a_{n+1}.

The window would then close at or below this mean, and its width would be less than min(U, Δ). The width then no longer equals E_g, which is defined by adding and removing single electrons. If only a_{n+2} is out of order and it stays above max(a_n, e_p), completing a pair with an electron taken from elsewhere costs energy, and E_g remains min(U, Δ). A tendency of electrons to enter in pairs thus first separates the stability window from the one-electron gap; the gap itself falls below min(U, Δ) once a_{n+2} drops below max(a_n, e_p), provided that the reference is still the ground state.

The formula was compared with an enumeration of all occupations of two metal and two oxygen ions, for d¹ to d⁹ and for Δ both below and above U. The largest difference was 5.7 × 10⁻¹⁴ eV, which is rounding error.

**What U means in a d shell**

U is defined by the lowest levels of three configurations, so it depends on n. Consider five degenerate orbitals. Two electrons in the same orbital repel with U0, two in different orbitals with U0 − 2J for opposite spins and U0 − 3J for parallel spins. Here J > 0 is the Hund exchange; crystal-field splitting and spin-flip terms are left out.

Up to half filling the spins are parallel. The m-th electron meets m−1 others, so a_m = (m−1)(U0 − 3J), and

U = a_{n+1} − a_n = U0 − 3J for n ≤ 4.

The sixth electron must have the opposite spin. It meets one electron in its own orbital and four in the others:

a_6 = U0 + 4(U0 − 2J) = 5U0 − 8J.

The fifth had a_5 = 4U0 − 12J. Hence, for n = 5,

U = a_6 − a_5 = U0 + 4J.

Each later electron meets one more electron of its own spin than its predecessor did, which returns U to U0 − 3J for n = 6 to 9. With U0 = 6.0 eV and J = 0.8 eV,

d⁸: U = 6.0 − 2.4 = 3.6 eV,
d⁵: U = 6.0 + 3.2 = 9.2 eV.

Enumeration of all determinants of the shell gives the same values. If U0, J and Δ are held fixed, with Δ between 3.6 and 9.2 eV, the d⁸ lattice is Mott-Hubbard and the d⁵ lattice charge-transfer. The repulsion U0 alone does not decide the class. The equal value of U for all n other than 5 belongs to this model, in which every pair of orbitals has the same J. In an atomic d shell the exchange depends on the pair of orbitals. With Slater integrals that give the same U0 and the same mean J, and F⁴/F² = 0.625, U is 3.0 eV for d¹, d⁴, d⁶ and d⁹, 4.2 eV for d², d³, d⁷ and d⁸, and still 9.2 eV for d⁵.

**Oxygen bandwidth and attraction between neighbours**

Hopping between oxygen ions can be kept while t_pd stays zero. Let it form a symmetric band of width W_p, and let Δ_c be the transfer energy measured from the band centre. The band is full, and the electron that is easiest to remove sits at its top, W_p/2 above the centre. This raises e_p by W_p/2, and since Δ = a_{n+1} − e_p,

Δ = Δ_c − W_p/2, E_g = min(U, Δ_c − W_p/2).

The bandwidth narrows a charge-transfer gap. It leaves a Mott-Hubbard gap unchanged until the top of the oxygen band rises above a_n.

Interaction between neighbours separates the charge gap from the lowest neutral excitation. Consider a ring with one hole on each metal ion, none on oxygen, and a repulsion V between holes on adjacent metal and oxygen ions. Let Δ₀ be the energy of an oxygen hole without V. An extra hole on oxygen has two occupied metal neighbours, so

Δ = Δ₀ + 2V.

If the hole comes from one of those neighbours, one repulsion disappears:

Δ₀ + V = Δ − V.

The charge gap is still min(U, Δ), but the lowest neutral excitation costs min(U, Δ − V), as long as V is smaller than Δ₀. With V = 0.4 eV and Δ = 3.8 eV, U = 5.0 eV gives a charge gap of 3.8 eV and a neutral excitation at 3.4 eV. For U = 3.6 eV the charge gap is 3.6 eV, of Mott-Hubbard type, yet the lowest neutral excitation is still the oxygen-metal pair at 3.4 eV. In this model an optical onset alone would assign the wrong class.

**How hybridization rounds the border**

Now let t_pd be small. One hop changes the ionic occupations. Away from U = Δ it leads to a state of different energy, so there is no first-order shift, and the gap changes as t_pd². At U = Δ an added hole costs the same on oxygen as on an occupied metal ion. One hop then connects states of equal energy, and the shift is linear in t_pd.

The coefficient can be found for a ring of two cells, with one hole per cell and all hopping amplitudes equal to t = t_pd. Each metal orbital couples to both oxygen orbitals, and hence to their symmetric combination s, with amplitude √2 t. The antisymmetric combination is not coupled. Add a third hole. With spin up in total, the states having two holes on one metal ion are

A = d₁↑† d₁↓† d₂↑† |0⟩, B = d₁↑† d₂↑† d₂↓† |0⟩.

Keep the hops that move one hole of the doubly occupied ion to s, since these conserve energy at U = Δ. Moving an operator past another changes the sign, so

A → √2 t (s↑† d₁↓† d₂↑† − s↓† d₁↑† d₂↑†)|0⟩,
B → √2 t (−s↑† d₁↑† d₂↓† + s↓† d₁↑† d₂↑†)|0⟩.

Each image has squared norm 2t² × 2 = 4t². They share one component, with opposite signs, so their overlap is −2t². For the normalized combination (A − B)/√2 the squared coupling is

½[4t² + 4t² − 2(−2t²)] = 6t².

The combination (A + B)/√2 has 2t². The strongest coupling is therefore √6 t, between a level at U and a level at Δ. The lower eigenvalue of this two-level problem is

E_g ≈ (U + Δ)/2 − √[((U − Δ)/2)² + 6t²].

The hops left out cost an energy of order Δ and contribute terms of order t²/Δ. At U = Δ the formula gives E_g ≈ Δ − √6 t. For Δ = 5 eV and t = 0.1 eV this is 5 − 0.245 = 4.755 eV, and exact diagonalization of the ring gives 4.755 eV. For U = 6 eV the formula gives 5.5 − √(0.25 + 0.06) = 4.943 eV, against 4.940 eV from diagonalization. The difference is of the order of t²/Δ = 0.002 eV. The exponents found numerically are 2.00 on either side of the border and 1.00 on it.

**Two switching oxides in numbers**

The following parameters are rough typical values for the regimes of NiO and V₂O₃, two oxides studied for resistive switching. The oxygen bandwidth is 3.0 eV in both cases.

NiO-like: U = 7.5 eV, Δ_c = 5.0 eV, t_pd = 1.2 eV.
V₂O₃-like: U = 4.0 eV, Δ_c = 6.5 eV, t_pd = 0.8 eV.

With t_pd = 0 and no oxygen bandwidth,

NiO-like: E_g = min(7.5, 5.0) = 5.0 eV, charge-transfer,
V₂O₃-like: E_g = min(4.0, 6.5) = 4.0 eV, Mott-Hubbard.

The oxygen bandwidth lowers Δ by 1.5 eV:

NiO-like: E_g = min(7.5, 3.5) = 3.5 eV,
V₂O₃-like: E_g = min(4.0, 5.0) = 4.0 eV.

Hybridization is illustrated with rings that have one metal orbital per cell, one hole per cell and no oxygen bandwidth. Such a ring does not represent the d⁸ or d² shell of the real ions, so the reductions found here belong to the ring and can differ considerably from those in the oxide. For the NiO-like set the gap is 3.3 eV with four cells and 3.1 eV with six. For the V₂O₃-like set it is 3.1 eV with both. Relative to the limit, six cells give reductions of 1.9/5.0 = 38 % and 0.9/4.0 = 23 %. These values depend on ring size and on how the ring is closed. With periodic or antiperiodic closure, the NiO-like gap lies between 2.9 and 3.3 eV for three to five cells, and the V₂O₃-like gap between 3.0 and 3.1 eV for three to six cells. The values for a long ring are not established, least of all for the first set. The reductions from bandwidth and hybridization were computed separately and should not be added.

The dominant character of an added hole survives hybridization in both rings. An added hole increases the oxygen hole count by 0.75 in the NiO-like ring and by 0.24 in the V₂O₃-like ring of six cells. With other sizes and either closure they range from 0.73 to 0.80 (three to five cells) and from 0.23 to 0.25 (three to six cells). In the strict limit these numbers would be 1 and 0. In these rings, a model of atomic d orbitals alone would misplace most of the hole in the first case and about a quarter of it in the second.

The other neglected effects differ widely in size. For a bond of 0.20 nm and a relative permittivity of 6, the attraction of an adjacent electron-hole pair is

e²/(4πε₀ε_r r) ≈ 1.44 eV nm/(6 × 0.20 nm) = 1.2 eV.

A macroscopic permittivity is a crude guide at this distance, where screening can be weaker and the attraction larger. The value also holds for immobile charges, while motion of the electron and the hole weakens their binding. It therefore gives only the scale of the attraction, not the separation between optical onset and charge gap. A field of 1 MV/cm changes the potential along the bond by 0.02 eV, and at 358 K the thermal energy kT is 0.031 eV. Both are small beside the limit gaps. Over 50 nm, however, the same field changes the potential by 5 eV, as much as the first gap, so the comparison along one bond does not rule out field-driven conduction through a film. The factor exp(−E_g/2kT) is 6 × 10⁻³⁶ for the first gap and 7 × 10⁻²⁹ for the second, so intrinsic carriers are negligible in the model.

Real materials depart from it unequally. The measured gap of NiO is roughly 4 eV, within about 1 eV of the limit. The bandwidth correction estimated above, 1.5 eV, is by itself larger than this difference, so the closeness does not test the limit. Conduction in NiO memory cells can also run through defects and filaments, which a perfect lattice does not contain. V₂O₃ departs much further: its low-temperature insulating phase has a gap of well under 1 eV, and near room temperature the pure compound is a metal. One assumption that fails is that of immobile d electrons: motion through oxygen and directly between vanadium ions broadens the d states. The model does not show how much of the difference this explains. For such an oxide, comparing U with Δ gives a first indication of which orbitals to keep, but min(U, Δ) does not predict the gap or the switching transition. The numerical output below lists the model parameters and the computed gaps.

Calculated quantities

```
SHELL TEST (two metal + two oxygen ions)
intra-orbital repulsion U0 = 6.0 eV, Hund J = 0.8 eV
U for d8 = 3.60 eV, U for d5 = 9.20 eV
largest |gap - min(U,Delta)|, d1..d9 = 5.7e-14 eV
gap at Delta = -1 eV, d8, no O repulsion = 0.00 eV
NEIGHBOUR REPULSION, no hopping
V = 0.4 eV, Delta for separated charges = 3.8 eV
U = 5.0 eV: charge gap 3.80 eV, neutral 3.40 eV
U = 3.6 eV: charge gap 3.60 eV, neutral 3.40 eV
APPROACH TO THE LIMIT (ring of 2 cells)
U = 9, Delta = 4 eV: shift ~ t_pd^1.998
U = 4, Delta = 9 eV: shift ~ t_pd^1.999
U = 5, Delta = 5 eV: shift ~ t_pd^1.000
GAP THROUGH THE BORDER, Delta = 5 eV (ring of 2 cells)
U = 3 eV: t_pd=0 3.000 eV, t_pd=0.1 eV 2.974 eV
U = 4 eV: t_pd=0 4.000 eV, t_pd=0.1 eV 3.947 eV
U = 5 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.755 eV
U = 6 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.940 eV
U = 7 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.967 eV
WORKED EXAMPLE (rough typical parameters)
oxygen band width = 3.0 eV
NiO-like: U = 7.5, Delta_c = 5.0, t_pd = 1.2 eV
  limit gap = 5.00 eV, class: charge-transfer
  gap with oxygen band width = 3.50 eV
  gap with t_pd, 4 cells = 3.29 eV
  added hole on oxygen, 4 cells = 75 %
  gap with t_pd, 6 cells = 3.10 eV
  added hole on oxygen, 6 cells = 75 %
  exp(-gap/2kT), limit gap = 6.4e-36
V2O3-like: U = 4.0, Delta_c = 6.5, t_pd = 0.8 eV
  limit gap = 4.00 eV, class: Mott-Hubbard
  gap with oxygen band width = 4.00 eV
  gap with t_pd, 4 cells = 3.13 eV
  added hole on oxygen, 4 cells = 23 %
  gap with t_pd, 6 cells = 3.08 eV
  added hole on oxygen, 6 cells = 24 %
  exp(-gap/2kT), limit gap = 7.0e-29
temperature = 358 K, kT = 0.0309 eV
bond = 0.20 nm, relative permittivity = 6
screened attraction of adjacent pair = 1.20 eV
drop along bond at 1 MV/cm = 0.020 eV
```
